Singlet–triplet exchange splitting of the A1–T2 configuration of silicon double donors

When a double donor in silicon holds one electron in a 1s(A1) orbital and one in a 1s(T2) orbital, exchange separates the spin singlet from the triplet. For real, even envelopes, the smooth part of the exchange density cancels between opposite conduction-band valleys. What survives oscillates on the scale of the lattice, where the Fourier components of the Coulomb interaction are small but also much less screened than at long distance. For the donor worked out below, this leaves a splitting of about 0.7 meV.

Consider a neutral substitutional double donor, with site symmetry T_d, holding one electron in an orbital ψ_A of type 1s(A1) and one in an orbital ψ_T of type 1s(T2). Both orbitals can be chosen real, and they are orthogonal because they belong to different representations. The same pair is used for both spin states, spin-orbit coupling is left out, and the screened repulsion W is treated to first order. The normalized spatial functions are

Φ± = [ψ_A(1)ψ_T(2) ± ψ_T(1)ψ_A(2)]/√2.

Antisymmetry of the whole state pairs Φ+ with the spin singlet and Φ− with the triplet. The expectation value of W contains two equal direct terms and two equal exchange terms, each with a factor ½:

⟨Φ±|W|Φ±⟩ = J ± K,
K = ∫∫ ρ(r)W(r−r′)ρ(r′) d³r d³r′,  ρ = ψ_Aψ_T.

The one-electron energies are common to both states, so

Δ = E(¹T2) − E(³T2) = 2K.

Let e² stand for the squared elementary charge divided by 4π times the vacuum permittivity, which is 1.44 eV nm. With static screening that depends on the wavenumber q alone,

K = ∫ d³q/(2π)³ · 4πe²|ρ(q)|²/[ε(q)q²].

For ε(q) > 0 this is positive, and the triplet lies below the singlet. The diagonal ε(q) omits local-field effects.

The next step is to find ρ. The six conduction-band minima lie at distance k0 from Γ along the cubic axes. Let φ_μ be the Bloch function of valley μ, with |φ_μ|² averaging to one over a cell. Its phase is chosen so that φ_μ is real and positive at the donor site, where this band has a nonzero amplitude. The fourfold rotation-reflection about the site carries φ_z into a state of valley −z. That state can differ from φ_z* by a phase factor alone, since the band is not degenerate there. The site itself does not move, so equality at the site makes the factor one, and φ_−z = φ_z*.

Take real, even envelopes F_A and F_T, the same for all valleys and unchanged by the operations of the site group. Then

ψ_A = (F_A/√6) Σ_μ φ_μ,
ψ_T = (F_T/i√2)(φ_z − φ_−z).

The first is invariant under the site group. The second transforms like z under that group and is one of three T2 partners. Since ψ_A is real, it may be replaced by its conjugate in the product. With p = F_AF_T,

ρ = (p/i√12) Σ_μ φ_μ*(φ_z − φ_−z).

The intravalley terms, μ = z and μ = −z, contribute |φ_z|² − |φ_−z|². This vanishes at every point, lattice harmonics included, because the two functions are complex conjugates. The remaining terms join different valleys.

The A1–E configuration behaves differently. One E orbital has valley coefficients (2, 2, −1, −1, −1, −1)/√12, with the ±z valleys first. Its intravalley products with A1 have coefficients that sum to zero, so the smooth density vanishes for isotropic envelopes. If the envelopes are spheroids pointing along their own valleys, the sum leaves a quadrupole. For T2 the cancellation is between opposite valleys, whose spheroids coincide, and it survives that anisotropy.

To obtain a closed formula, first replace each Bloch function by its plane wave exp(ik_μ·r). Then

ψ_A = (2F_A/√6)(cos k0x + cos k0y + cos k0z),
ψ_T = √2 F_T sin k0z.

Multiplying and using 2 sin k0z cos k0z = sin 2k0z gives

ρ = (p/√12)[2 sin 2k0z + 4(cos k0x + cos k0y) sin k0z].

Written as exponentials, ρ = p Σ_Q c_Q exp(iQ·r). There are two wavevectors Q of length 2k0 and eight of length √2k0, each with |c_Q|² = 1/12. The first group joins opposite valleys, the second perpendicular ones.

Let the envelopes be exponentials:

F_A = exp(−r/a)/√(πa³),  F_T = exp(−r/b)/√(πb³).

Their product is p = N exp(−κr), with N = 1/[π(ab)^(3/2)] and κ = 1/a + 1/b. In reciprocal space ρ consists of clusters of width about κ around the vectors Q. If κ is much smaller than Q, the interaction may be evaluated at the centre of each cluster:

K ≈ Σ_QQ′ c_Q′* c_Q v(Q) I(|Q−Q′|),  v(Q) = 4πe²/[ε(Q)Q²].

Here I is the Fourier transform of p²:

I(s) = N² ∫ exp(−2κr + is·r) d³r = 16πκN²/(4κ² + s²)².

At s = 0 this is πN²/κ³. Since abκ = a + b,

I(0) = 1/[π(a+b)³],  I(s)/I(0) = 16κ⁴/(4κ² + s²)².

For clusters far apart compared with κ, the terms with Q ≠ Q′ are small. The ten diagonal terms give

K = (4πe²/12) · 1/[π(a+b)³] · {2/[4k0²ε(2k0)] + 8/[2k0²ε(√2k0)]}.

Doubling K and collecting factors,

Δ = e²/[3k0²(a+b)³] · [1/ε(2k0) + 8/ε(√2k0)].

This is the leading result for wide envelopes and plane-wave valleys. For constant ε the bracket is 9/ε, so Δ = 3e²/[εk0²(a+b)³]. For equal radii it becomes 3e²/(8εk0²a³), which is smaller than the ordinary exchange scale e²/(εa) by a factor of order (k0a)⁻². In the opposite limit, b ≫ a, the splitting falls as b⁻³, the density of the outer electron near the core.

The first corrections follow from the same picture. Write q = Q + s inside a cluster and expand 1/q² to second order in s. Averaging over directions, with ⟨(Q·s)²⟩ = Q²s²/3, gives

⟨1/q²⟩ ≈ (1/Q²)[1 − ⟨s²⟩/Q² + 4⟨s²⟩/(3Q²)] = (1/Q²)[1 + ⟨s²⟩/(3Q²)].

For this p, ⟨s²⟩ = ∫|∇p|²/∫p² = κ². The finite cluster width therefore gives a relative correction of order (κ/k0)². Interference between plane-wave clusters is of order (κ/k0)⁴, from the ratio I(s)/I(0). Many pairs of clusters contribute, however, so its coefficient is much larger, and at the κ/k0 of the example below it outweighs the width correction.

Because Q is large, the long-distance dielectric constant ε_s cannot be used for ε(Q). A simple model, due to Resta, surrounds a unit charge by a Thomas–Fermi cloud that ends at radius R. Inside, the potential V obeys ∇²V = k_s²[V − V(R)] away from the charge; outside, V = 1/(ε_s r). The inside solution with the correct value at R and rV → 1 at the charge is

rV = sinh[k_s(R−r)]/sinh(k_sR) + r/(ε_sR).

Continuity of the slope at R requires sinh(k_sR)/(k_sR) = ε_s, which fixes R. The Fourier transform of V is (4π/q)∫₀^∞ rV sin(qr) dr. In this integral, the first term needs

∫₀ᴿ sin(qr) sinh[k_s(R−r)] dr = [q sinh(k_sR) − k_s sin(qR)]/(k_s² + q²).

The second term gives sin(qR)/(ε_sRq²) − cos(qR)/(ε_sq), whose cosine is cancelled by the outside region. Dividing the first integral by sinh(k_sR) = ε_sk_sR, adding the parts and multiplying by 4π/q gives the transform of V. The bare transform 4π/q² divided by it is

ε(q) = (k_s² + q²)/[q² + k_s² sin(qR)/(ε_s qR)].

The screening wavenumber is that of a free electron gas, k_s² = 4k_F/(πa_B), with a_B the Bohr radius and k_F set by the 32 valence electrons per cubic cell.

The numerical case is a deep donor in silicon, with lattice constant L = 0.5431 nm and ε_s = 11.7. The binding energies are 0.60 eV for the inner electron and 0.035 eV for the outer one, rough values typical of a chalcogen such as selenium. The longitudinal and transverse masses are 0.92 and 0.19 electron masses. A spheroidal exponential trial function for a singly charged donor, with its size and shape varied to minimize the energy, gives the same binding as an isotropic mass m = 0.298 electron masses. The radii are then taken from the tail law √(ħ²/2mE), where E is the binding energy: a = 0.462 nm and b = 1.91 nm. This fixes the decay of the envelopes, but their exponential form near the core remains an assumption. For the inner electron the effective mass is itself stretched: 1/a = 2.2 nm⁻¹ exceeds the 1.7 nm⁻¹ between the valley minimum and the zone boundary, so a is only a rough estimate.

A local empirical pseudopotential supplies the valley position and, later, the Bloch functions. Its form factors are −0.21, 0.04 and 0.08 Ry for squared reciprocal-lattice lengths 3, 8 and 11 in units of (2π/L)². The minimum lies at k0 = 0.854(2π/L) = 9.88 nm⁻¹. The calculated gap is about 0.8 eV, below silicon's rough 1.1 eV, so the Bloch correction is itself approximate.

The screening model has k_s = 20.9 nm⁻¹ and R = 0.225 nm. It gives ε(2k0) = 2.16 and ε(√2k0) = 3.23. These are estimates from a simple model, and their error passes directly into the splitting: if both were 20% lower, the closed formula would give a Δ 25% higher. With a + b = 2.374 nm,

Δ = 1440 meV nm/[3(9.875 nm⁻¹)²(2.374 nm)³] · (1/2.16 + 8/3.23) ≈ 0.368 × 2.94 meV ≈ 1.08 meV.

Perpendicular valleys supply 84% of the bracket. Using ε_s = 11.7 at both wavevectors, with all else fixed, would give 0.28 meV, nearly four times less.

The ratio κ/k0 is 0.27, so the wide-envelope limit needs scrutiny. The exchange integral was therefore also evaluated from explicit orbitals on a three-dimensional grid, with the potential obtained by fast Fourier transform. Without screening, the plane-wave integral exceeds the closed formula by 6.3%. Doubling both radii reduces the excess to 0.66%. The fall by a factor between 4 and 16 is what a mixture of second- and fourth-order corrections produces. With screening and normalized orbitals, the plane-wave grid value is 1.10 meV.

Real Bloch functions bring in reciprocal-lattice vectors G. One might expect a large contribution from the short vector 2k0 − 4π/L along z, whose length is 0.29(2π/L). Symmetry removes it. The crystal has a quarter-turn screw operation that advances by L/4 along z. Under it the conduction-band function φ_z acquires the phase exp(ik0L/4), so φ_z² acquires exp(2ik0L/4). A plane wave with the short wavevector would acquire that phase times exp(−iπ) = −1, so its amplitude in φ_z² must vanish. This holds for Bloch functions taken at the valley minimum, as here.

The permitted amplitude at 2k0 also changes: it is 0.046, against 1/√12 = 0.289 for plane waves. Further clusters appear near (0, 1, 0) in units of 2π/L, at positions such as (±0.15, 1, ±0.15). Neighbours there are separated by s = 3.39 nm⁻¹, comparable with κ = 2.69 nm⁻¹, and I(s)/I(0) is about 0.51. They interfere strongly and cannot be treated as independent. The diagonal sum gives 0.78 meV, the double sum 0.69 meV. The grid integral with the same Bloch functions and normalized orbitals also gives

Δ ≈ 0.69 meV, or about 5.6 cm⁻¹.

For this donor the closed formula thus gives the scale, but it is 56% above the Bloch-function result of the same envelope model.

The size of the cancelled terms shows how much the valley symmetry matters. If the two intravalley terms added instead of cancelling, the smooth density would be 2p/√12, and twice its screened self-interaction would be about 17 meV.

The result depends strongly on the outer orbital. In the closed formula, enlarging b by 20% at fixed a lowers Δ from 1.08 to 0.69 meV; enlarging a by 20% at fixed b gives 0.96 meV. Spheroidal envelopes with the variational axis ratio 0.57, at fixed volume, give 1.01 meV, a reduction of 6%. Mixing with other configurations is left out. At second order its effect on the splitting contains products of direct and exchange matrix elements, so it need not be negligible, and it is not estimated here.

A further uncertainty for a real chalcogen donor is the assumption of real, even envelopes. Site symmetry allows the A1 envelope in valley z to be F_A + iO, with O odd in z, and its conjugate in valley −z. The intravalley terms then leave

ρ_s = (pair density) · F_T[(F_A − iO) − (F_A + iO)]/(i√12) = −F_TO/√3,

where the pair density |φ_z|² has been replaced by its cell average, one. This smooth density has a dipole length d = ∫zρ_s d³r. To size its effect, take ρ_s = −d ∂g/∂z with g = κ³exp(−κr)/(8π), whose transform is (1 + q²/κ²)⁻². Averaging q_z² over directions gives

K_d = (2e²d²/3π) ∫₀^∞ q² dq/[ε(q)(1 + q²/κ²)⁴].

For a dipole length of only 0.025 nm, 2K_d is already 10% of the 0.69 meV splitting. Since K_d grows as d², it would match the whole splitting at about 0.08 nm. This is an estimate of size only, and it depends on the assumed shape: for a density proportional to z exp(−κr), the exponent 4 in the integral becomes 6, and K_d is less than half as large. Moreover, O changes the intervalley density, and the two densities interact. These effects include terms linear in d, which are left out here. They change sign with d and can be comparable with K_d when d is small. The transition from 1s(A1) to 1s(T2) is dipole-allowed at a T_d site, and a deep central cell can supply such a component. The value 0.69 meV is therefore the intervalley contribution within this envelope model, not a complete prediction for selenium. Spin-orbit coupling, also omitted, can mix the singlet with the triplet and split the triplet; the two levels keep nearly pure spin if its matrix elements are small compared with Δ.

Temperature matters to the populations as well. At 10 K the thermal energy is 0.86 meV, larger than the splitting. If the excited configuration reached equilibrium within itself, the three singlet states and nine triplet states would have the population ratio (3/9)exp(−0.69/0.86) ≈ 0.15. Cooling well below 8 K, where the thermal energy equals Δ, would be needed to empty the singlet in favour of the triplet under that condition.
